# Extremal Fermi-surface orbits and cyclotron masses from a gridded band: a numerical check

```python
# Extremal Fermi-surface orbits from a band E(k) known on a periodic grid.
# Result under test: closed loops E=mu in planes k.n=kappa have extremal area A
# where dA/dkappa changes sign; then F=hbar*A/(2*pi*e) and m=(1/2pi) dA/dE (atomic units).
# The grid is interpolated by cubic splines, sliced, traced, matched and refined.
# Symbols: a,c lattice constants; t,t1,t2 hoppings; mu Fermi energy;
# theta tilt of the field n from z towards x; frame rows = (u, v, n).
# References: closed forms for theta=0, radial roots of the exact band otherwise.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.ndimage import map_coordinates, spline_filter
from scipy.optimize import brentq
from scipy.special import ellipk

TWO_PI = 2 * np.pi
BOHR = constants.value('Bohr radius')
TESLA_PER_AREA = constants.hbar / (TWO_PI * constants.e * BOHR**2)
N_POINTS = 120      # points on each resampled loop
DIFF_STEP = 3e-5    # wave-vector step for spline gradients, 1/bohr


def exact_energy(kx, ky, kz, model):
    a, c, t, t1, t2 = model
    return (-2*t*(np.cos(kx*a) + np.cos(ky*a))
            - 2*t1*np.cos(kz*c) - 2*t2*np.cos(2*kz*c))


def gridded_band(n, model):
    """Sample the band on an n^3 grid and return its spline interpolant."""
    a, c = model[:2]
    s = TWO_PI * np.arange(n) / n
    x, y, z = np.meshgrid(s/a, s/a, s/c, indexing='ij')
    coef = spline_filter(exact_energy(x, y, z, model), order=3,
                         output=np.float64, mode='grid-wrap')
    scale = np.array([a, a, c]) / TWO_PI

    def band(k):
        coords = ((k * scale) % 1.0) * n
        return map_coordinates(coef, coords.T, order=3, mode='grid-wrap',
                               prefilter=False)
    return band


def field_frame(theta):
    s, co = np.sin(theta), np.cos(theta)
    return np.array([[co, 0, -s], [0, 1, 0], [s, 0, co]])


def energy_gradient(band, frame, kappa, q):
    """Energy and its derivatives along u, v, n at in-plane points q."""
    k = q @ frame[:2] + kappa * frame[2]
    shifts = [np.zeros(3)]
    for axis in frame:
        shifts += [DIFF_STEP*axis, -DIFF_STEP*axis]
    e = band(np.concatenate([k + s for s in shifts])).reshape(7, len(q))
    return e[0], ((e[1::2] - e[2::2]) / (2*DIFF_STEP)).T


def measure(band, frame, mu, kappa, q):
    """Project a counterclockwise loop on E=mu; Simpson area, mass, dA/dkappa."""
    for _ in range(5):
        e, g = energy_gradient(band, frame, kappa, q)
        flat = g[:, :2]
        q = q - ((e - mu) / np.sum(flat**2, axis=1))[:, None] * flat
    nxt = np.roll(q, -1, axis=0)
    chord = nxt - q
    length = np.hypot(chord[:, 0], chord[:, 1])
    normal = np.stack([chord[:, 1], -chord[:, 0]], axis=1) / length[:, None]
    height = np.zeros(len(q))
    for _ in range(3):
        mid = q + chord/2 + height[:, None]*normal
        e, gm = energy_gradient(band, frame, kappa, mid)
        height = height - (e - mu) / np.sum(gm[:, :2]*normal, axis=1)
    polygon = 0.5*np.sum(q[:, 0]*nxt[:, 1] - q[:, 1]*nxt[:, 0])
    area = polygon + np.sum(2*length*height/3)
    d_energy, d_kappa = 0.0, 0.0
    for weight, grad in ((1, g), (4, gm), (1, np.roll(g, -1, axis=0))):
        w = weight*length/6 / np.sum(grad[:, :2]*normal, axis=1)
        d_energy += np.sum(w)
        d_kappa -= np.sum(w*grad[:, 2])
    return dict(kappa=kappa, q=q, area=area, polygon=polygon,
                mass=d_energy/TWO_PI, slope=d_kappa, centre=q.mean(axis=0))


def closed_contours(f, u, v):
    """Marching squares for f=0; chains reaching the window edge are dropped."""
    s = f > 0
    count = (s[:-1, :-1].astype(int) + s[1:, :-1] + s[1:, 1:] + s[:-1, 1:])
    links = {}
    for i, j in np.argwhere((count > 0) & (count < 4)).tolist():
        corner = [s[i, j], s[i+1, j], s[i+1, j+1], s[i, j+1]]
        edge = [(0, i, j), (1, i+1, j), (0, i, j+1), (1, i, j)]
        cut = [edge[m] for m in range(4) if corner[m] != corner[(m+1) % 4]]
        if len(cut) == 4 and (f[i:i+2, j:j+2].mean() > 0) != corner[0]:
            cut = cut[1:] + cut[:1]
        for p, r in zip(cut[::2], cut[1::2]):
            links.setdefault(p, []).append(r)
            links.setdefault(r, []).append(p)
    loops, visited = [], set()
    for start in links:
        if start in visited:
            continue
        path = [start]
        visited.add(start)
        while True:
            free = [e for e in links[path[-1]] if e not in visited]
            if not free:
                break
            path.append(free[0])
            visited.add(free[0])
        if len(path) < 4 or start not in links[path[-1]]:
            continue
        points = []
        for axis, i, j in path:
            i2, j2 = i + (axis == 0), j + (axis == 1)
            w = f[i, j] / (f[i, j] - f[i2, j2])
            points.append((u[i] + w*(u[i2]-u[i]), v[j] + w*(v[j2]-v[j])))
        loops.append(np.array(points))
    return loops


def resample(p):
    nxt = np.roll(p, -1, axis=0)
    if np.sum(p[:, 0]*nxt[:, 1] - p[:, 1]*nxt[:, 0]) < 0:
        p = p[::-1]
    closed = np.vstack([p, p[:1]])
    arc = np.r_[0, np.cumsum(np.hypot(*np.diff(closed, axis=0).T))]
    s = np.arange(N_POINTS) * arc[-1] / N_POINTS
    return np.stack([np.interp(s, arc, closed[:, m]) for m in (0, 1)], axis=1)


def match_slices(chains, active, found):
    """Extend chains by the closest compatible loop; other loops start chains."""
    pairs = []
    for ic in active:
        old = chains[ic][-1]
        for il, new in enumerate(found):
            gap = np.linalg.norm(old['centre'] - new['centre'])
            if (gap < 0.5*np.sqrt(old['area']/np.pi)
                    and abs(np.log(new['area']/old['area'])) < 0.4
                    and old['mass']*new['mass'] > 0):
                pairs.append((gap, ic, il))
    used_chain, used_loop = set(), set()
    for _, ic, il in sorted(pairs):
        if ic not in used_chain and il not in used_loop:
            chains[ic].append(found[il])
            used_chain.add(ic)
            used_loop.add(il)
    for il, new in enumerate(found):
        if il not in used_loop:
            chains.append([new])
            used_chain.add(len(chains) - 1)
    return used_chain


def extremal_orbits(band, model, theta, mu, n_slices=21):
    a, c = model[:2]
    frame = field_frame(theta)
    period = TWO_PI*np.cos(theta)/c
    u = np.linspace(-1.9, 1.9, 121)*TWO_PI/a
    v = np.linspace(-0.9, 0.9, 58)*TWO_PI/a
    uu, vv = np.meshgrid(u, v, indexing='ij')
    raster = np.stack([uu.ravel(), vv.ravel()], axis=1) @ frame[:2]
    chains, active, slices = [], set(), []
    for kappa in np.linspace(-0.53, 0.57, n_slices)*period:
        f = band(raster + kappa*frame[2]).reshape(uu.shape) - mu
        found = [measure(band, frame, mu, kappa, resample(p))
                 for p in closed_contours(f, u, v)]
        slices.append(found)
        active = match_slices(chains, active, found)
    orbits = []
    for chain in chains:
        for left, right in zip(chain[:-1], chain[1:]):
            if left['slope']*right['slope'] >= 0:
                continue

            def at(x):
                return measure(band, frame, mu, x, left['q'])
            root = brentq(lambda x: at(x)['slope'], left['kappa'],
                          right['kappa'], xtol=1e-9)
            orbit = at(root)
            centre = orbit['centre'] @ frame[:2] + root*frame[2]
            orbit['cell'] = centre*np.array([a, a, c])/TWO_PI
            for known in orbits:
                diff = known['cell'] - orbit['cell']
                if np.max(np.abs(diff - np.round(diff))) < 0.02:
                    known['copies'] += 1
                    break
            else:
                s = 1e-3
                orbit['curvature'] = (at(root+s)['slope']
                                      - at(root-s)['slope'])/(2*s)
                orbit['copies'] = 1
                orbits.append(orbit)
    return orbits, chains, slices


# ---- Closed forms for the field along z -------------------------------------
def closed_area(eps, model):
    a, t = model[0], model[2]
    s = abs(eps)/(2*t)
    integral = quad(lambda x: np.arccos(np.clip(s - np.cos(x), -1, 1)),
                    0, np.arccos(s-1), epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    return 4*integral/a**2


def closed_mass(eps, model):
    a, t = model[0], model[2]
    return -np.sign(eps)*ellipk(1-(eps/(4*t))**2)/(np.pi*t*a**2)


# ---- Reference for a tilted field: exact band, polar integration ------------
def polar_area(kappa, mu, model, theta):
    phi = TWO_PI*np.arange(240)/240
    low, high = np.zeros(240), np.full(240, np.pi/model[0])
    for _ in range(48):
        r = (low+high)/2
        kx, ky = r*np.cos(phi), r*np.sin(phi)
        kz = (kappa - kx*np.sin(theta))/np.cos(theta)
        inside = exact_energy(kx, ky, kz, model) < mu
        low, high = np.where(inside, r, low), np.where(inside, high, r)
    return np.mean(((low+high)/2)**2)*np.pi/np.cos(theta)


def polar_slope(kappa, mu, model, theta, step=1e-4):
    return (polar_area(kappa+step, mu, model, theta)
            - polar_area(kappa-step, mu, model, theta))/(2*step)


def polar_extrema(mu, model, theta):
    period = TWO_PI*np.cos(theta)/model[1]
    ks = (np.linspace(0, 1, 50) - 0.513)*period
    sl = [polar_slope(k, mu, model, theta) for k in ks]
    return [brentq(polar_slope, ks[i], ks[i+1], args=(mu, model, theta),
                   xtol=1e-10) for i in range(49) if sl[i]*sl[i+1] < 0]


model = (7.0, 10.0, 0.02, 0.002, 0.0012)
a, c, t, t1, t2 = model
mu = -0.03
print(f"lattice constants a, c = {a:.1f}, {c:.1f} bohr")
print(f"t, t1, t2, mu = {t}, {t1}, {t2}, {mu} hartree")
print(f"frequency per area = {TESLA_PER_AREA:.3f} T bohr^2")

# The elliptic-integral mass against differentiation of the area integral.
d = 1e-4
for eps in (-0.06, -0.03, -0.02):
    numeric = (closed_area(eps+d, model)-closed_area(eps-d, model))/(2*d*TWO_PI)
    assert abs(numeric/closed_mass(eps, model) - 1) < 1e-4

phase0 = np.arccos(-t1/(4*t2))
phases = np.array([0, np.pi, phase0, -phase0])
eps_ref = mu + 2*t1*np.cos(phases) + 2*t2*np.cos(2*phases)
area_ref = np.array([closed_area(e, model) for e in eps_ref])
mass_ref = closed_mass(eps_ref, model)
curv_ref = -TWO_PI*mass_ref*c**2*(2*t1*np.cos(phases) + 8*t2*np.cos(2*phases))


def order_by_phase(orbits):
    """Assign every expected phase its nearest orbit, without reuse."""
    assert len(orbits) == 4, len(orbits)
    result = []
    for p in phases:
        dist = [abs(np.angle(np.exp(1j*(o['kappa']*c-p)))) for o in orbits]
        assert min(dist) < 0.1
        result.append(orbits[int(np.argmin(dist))])
    assert len({id(o) for o in result}) == 4
    return result


errors = {}
for n in (8, 16, 32):
    band = gridded_band(n, model)
    orbits = order_by_phase(extremal_orbits(band, model, 0.0, mu)[0])
    areas = np.array([o['area'] for o in orbits])
    masses = np.array([o['mass'] for o in orbits])
    errors[n] = (np.max(np.abs(areas/area_ref-1)),
                 np.max(np.abs(masses/mass_ref-1)))
    print(f"grid {n}^3: max rel. error F {errors[n][0]:.2e}, "
          f"m {errors[n][1]:.2e}")
    if n == 16:
        finer = order_by_phase(
            extremal_orbits(band, model, 0.0, mu, n_slices=31)[0])
        change = np.max(np.abs(np.array([o['area'] for o in finer])/areas-1))
        print(f"16^3, 21 to 31 slices: max rel. change of F {change:.1e}")
        assert change < 2e-6
order_f, order_m = [np.log(errors[8][i]/errors[32][i])/np.log(4) for i in (0, 1)]
print(f"observed order from 8^3 to 32^3: F {order_f:.2f}, m {order_m:.2f}")
assert order_f > 2.7 and order_m > 2.0
assert errors[32][0] < 1e-5 and errors[32][1] < 2e-4

print("field along z, 32^3 grid (found / closed form):")
for i in range(3):
    o = orbits[i]
    found_phase = abs(np.angle(np.exp(1j*o['kappa']*c)))
    print(f" orbit {i+1}: |kappa|c {found_phase:.5f} / {phases[i]:.5f} rad")
    print(f"  A {o['area']:.7f} / {area_ref[i]:.7f} bohr^-2")
    print(f"  F {o['area']*TESLA_PER_AREA:.2f} / "
          f"{area_ref[i]*TESLA_PER_AREA:.2f} T")
    print(f"  m {o['mass']:.6f} / {mass_ref[i]:.6f} m_e")
    print(f"  d2A/dkappa2 {o['curvature']:.4f} / {curv_ref[i]:.4f} (dimensionless)")
    assert abs(found_phase - phases[i]) < 2e-3
# Second derivatives of a cubic spline are only second-order accurate.
assert all(abs(o['curvature']/r-1) < 0.03 for o, r in zip(orbits, curv_ref))
polygon_error = max(abs(o['polygon']/r-1) for o, r in zip(orbits, area_ref))
print(f"max rel. error of uncorrected {N_POINTS}-point polygon "
      f"{polygon_error:.2e}")
assert polygon_error > 20*errors[32][0]

# ---- Tilted field: several inequivalent loops lie in every slice ------------
theta = np.pi/6
tilted, chains, slices = extremal_orbits(band, model, theta, mu)
middle = sorted(slices[10], key=lambda o: o['centre'][0])
assert len(middle) == 3
kappa = middle[1]['kappa']
shift = TWO_PI/a*np.sin(theta)
print(f"tilt {np.degrees(theta):.0f} deg, slice kappa = {kappa:.5f} bohr^-1, "
      f"shift {shift:.5f} bohr^-1")
for m, o in zip((-1, 0, 1), middle):
    ref = polar_area(kappa-m*shift, mu, model, theta)
    print(f" cylinder {m:+d}: A {o['area']:.7f} / exact band {ref:.7f} bohr^-2")
    assert abs(o['area']/ref-1) < 1e-5

# Line integral for dA/dkappa away from an extremum, against exact areas.
test_kappa, phi = 0.1, TWO_PI*np.arange(N_POINTS)/N_POINTS
start = np.stack([2/a*np.cos(phi)/np.cos(theta) - np.tan(theta)*test_kappa,
                  1.9/a*np.sin(phi)], axis=1)
line = measure(band, field_frame(theta), mu, test_kappa, start)['slope']
direct = polar_slope(test_kappa, mu, model, theta)
print(f"dA/dkappa at {test_kappa} bohr^-1: line integral {line:.6f}, "
      f"difference {direct:.6f} bohr^-1")
assert abs(line-direct) < 2e-3*abs(direct)

roots = polar_extrema(mu, model, theta)
dE = 1e-4
upper, lower = [polar_extrema(mu+s*dE, model, theta) for s in (1, -1)]
assert len(roots) == len(upper) == len(lower) == len(tilted)
reference = []
for k, ku, kl in zip(roots, upper, lower):
    fixed = (polar_area(k, mu+dE, model, theta)
             - polar_area(k, mu-dE, model, theta))/(2*dE*TWO_PI)
    moving = (polar_area(ku, mu+dE, model, theta)
              - polar_area(kl, mu-dE, model, theta))/(2*dE*TWO_PI)
    assert abs(moving/fixed-1) < 1e-4
    reference.append((polar_area(k, mu, model, theta), fixed, k))
reference.sort()
tilted.sort(key=lambda o: o['area'])
print(f"tilted orbits {len(tilted)}, found in {len(chains)} chains, "
      f"copies before folding {sum(o['copies'] for o in tilted)}")
for o, (ar, mr, k) in zip(tilted, reference):
    print(f" |kappa| {abs(k):.5f} bohr^-1: F {o['area']*TESLA_PER_AREA:.2f} / "
          f"{ar*TESLA_PER_AREA:.2f} T, m {o['mass']:.6f} / {mr:.6f} m_e")
    assert abs(o['area']/ar-1) < 1e-5 and abs(o['mass']/mr-1) < 3e-4

# ---- Cubic band: hole loops turn into electron necks along the scan ---------
cubic, mu_cubic = (7.0, 7.0, 0.02, 0.02, 0.0), -0.02
found, _, _ = extremal_orbits(gridded_band(32, cubic), cubic, 0.0, mu_cubic)
assert len(found) == 2, len(found)
found.sort(key=lambda o: o['mass'])
print(f"cubic band: a = {cubic[0]:.1f} bohr, t = {cubic[2]}, "
      f"mu = {mu_cubic} hartree")
for o, p, name in zip(found, (0.0, np.pi), ("hole", "neck")):
    eps = mu_cubic + 2*cubic[3]*np.cos(p)
    ar, mr = closed_area(eps, cubic), closed_mass(eps, cubic)
    assert abs(np.angle(np.exp(1j*(o['kappa']*cubic[1]-p)))) < 1e-3
    print(f" {name}: F {o['area']*TESLA_PER_AREA:.2f} / "
          f"{ar*TESLA_PER_AREA:.2f} T, m {o['mass']:.6f} / {mr:.6f} m_e")
    assert abs(o['area']/ar-1) < 2e-5 and abs(o['mass']/mr-1) < 3e-4

print("success")
```

It prints:

```
lattice constants a, c = 7.0, 10.0 bohr
t, t1, t2, mu = 0.02, 0.002, 0.0012, -0.03 hartree
frequency per area = 37409.649 T bohr^2
grid 8^3: max rel. error F 8.08e-04, m 1.72e-03
grid 16^3: max rel. error F 2.86e-05, m 3.28e-05
16^3, 21 to 31 slices: max rel. change of F 6.4e-10
grid 32^3: max rel. error F 1.82e-06, m 3.70e-06
observed order from 8^3 to 32^3: F 4.40, m 4.43
field along z, 32^3 grid (found / closed form):
 orbit 1: |kappa|c 0.00000 / 0.00000 rad
  A 0.2284169 / 0.2284172 bohr^-2
  F 8545.00 / 8545.01 T
  m 0.858682 / 0.858679 m_e
  d2A/dkappa2 -7.4001 / -7.3375 (dimensionless)
 orbit 2: |kappa|c 3.14159 / 3.14159 rad
  A 0.1876000 / 0.1876004 bohr^-2
  F 7018.05 / 7018.06 T
  m 0.770068 / 0.770066 m_e
  d2A/dkappa2 -2.7551 / -2.7095 (dimensionless)
 orbit 3: |kappa|c 2.00039 / 2.00057 rad
  A 0.1797752 / 0.1797754 bohr^-2
  F 6725.33 / 6725.34 T
  m 0.755020 / 0.755020 m_e
  d2A/dkappa2 3.7710 / 3.7635 (dimensionless)
max rel. error of uncorrected 120-point polygon 4.69e-04
tilt 30 deg, slice kappa = 0.01088 bohr^-1, shift 0.44880 bohr^-1
 cylinder -1: A 0.2335663 / exact band 0.2335667 bohr^-2
 cylinder +0: A 0.2360671 / exact band 0.2360674 bohr^-2
 cylinder +1: A 0.2320711 / exact band 0.2320715 bohr^-2
dA/dkappa at 0.1 bohr^-1: line integral -0.073397, difference -0.073395 bohr^-1
tilted orbits 2, found in 3 chains, copies before folding 7
 |kappa| 0.27207 bohr^-1: F 7885.99 / 7886.00 T, m 0.885402 / 0.885396 m_e
 |kappa| 0.00000 bohr^-1: F 8833.00 / 8833.01 T, m 0.874974 / 0.874968 m_e
cubic band: a = 7.0 bohr, t = 0.02, mu = -0.02 hartree
 hole: F 9292.61 / 9292.62 T, m -0.909848 / -0.909849 m_e
 neck: F 2566.41 / 2566.43 T, m 0.586096 / 0.586100 m_e
success
```
